# Gated-diode current from bracketed surface potentials and split quasi-Fermi levels: a program that tests the result

```python
"""Gated-diode current of a p-body silicon MOS structure.

Result under test: with junction bias V the surface potential psi is the unique
root of  VG = VFB + psi + eps_s*F(psi,V)/Cox,  bracketed by 0 and VG-VFB, and
the interface recombination rate, summed over a uniform trap density Dit, is
  U = Dit*phi_t*c0*(n*p-ni^2)/(2*ni) * integral d(e)/(A+cosh(e)),
  A = (cn*n+cp*p)/(2*ni*c0),  c0 = sqrt(cn*cp).
It peaks at cn*n = cp*p with the height
  c0*Dit*phi_t*ni*sqrt(exp(V/phi_t)-1)*arccosh(exp(V/(2*phi_t))).
Symbols: n, p surface densities (cm^-3); cn, cp capture coefficients (cm^3/s);
F surface field (V/cm); phi_t thermal voltage (V). Lengths are in cm.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.linalg import solve_banded
from scipy.special import ai_zeros

q = sc.e
T = 300.0
phi_t = sc.k * T / q
eps_s = 11.7 * sc.epsilon_0 / 100
eps_ox = 3.9 * sc.epsilon_0 / 100
ni, NA, gap = 1e10, 1e17, 1.12
t_ox, length, width = 5e-7, 2e-4, 20e-4
Dit, v_th, sig_n, sig_p = 5e10, 1e7, 4e-16, 1e-16
cn, cp = sig_n * v_th, sig_p * v_th
c0 = np.sqrt(cn * cp)
Cox = eps_ox / t_ox
phi_F = phi_t * np.log(NA / ni)
VFB = -(gap / 2 + phi_F)
VF, VR = 0.3, -1.0
half_gap = gap / (2 * phi_t)


def body(V):
    """Neutral-body hole and electron densities with split levels."""
    product = ni**2 * np.exp(V / phi_t)
    pb = NA / 2 + np.sqrt(NA**2 / 4 + product)
    return pb, product / pb


def densities(psi, V):
    pb, nb = body(V)
    return nb * np.exp(psi / phi_t), pb * np.exp(-psi / phi_t)


def field(psi, V):
    u = np.asarray(psi) / phi_t
    nb = body(V)[1]
    g = NA * (np.expm1(-u) + u) + nb * (np.expm1(u) + np.expm1(-u))
    return np.sign(u) * np.sqrt(2 * q * phi_t / eps_s * np.maximum(g, 0))


def gate_voltage(psi, V):
    return VFB + psi + eps_s * field(psi, V) / Cox


def bracket_psi(VG, V, tol=1e-10, max_steps=200):
    """Bisection; returns lower ends, upper ends and number of halvings."""
    VG = np.atleast_1d(np.asarray(VG, float))
    lo, hi = np.minimum(0, VG - VFB), np.maximum(0, VG - VFB)
    assert np.all(gate_voltage(lo, V) <= VG + 1e-12)
    assert np.all(gate_voltage(hi, V) >= VG - 1e-12)
    steps = 0
    while np.max(hi - lo) > tol and steps < max_steps:
        mid = (lo + hi) / 2
        below = gate_voltage(mid, V) < VG
        lo, hi = np.where(below, mid, lo), np.where(below, hi, mid)
        steps += 1
    return lo, hi, steps


def solve_psi(VG, V):
    lo, hi, _ = bracket_psi(VG, V)
    return (lo + hi) / 2


def energy_sum(A):
    """Integral of 1/(A+cosh e) over the gap, limits shifted by cn/cp."""
    A = np.atleast_1d(np.asarray(A, float))
    A = np.where(abs(A - 1) < 1e-6, 1 + 1e-6, A)
    shift = 0.5 * np.log(cn / cp)
    th = np.arccosh(np.maximum(A, 1 + 1e-7))
    ph = np.arccos(np.minimum(A, 1 - 1e-7))
    total = 0.0
    for e in (half_gap + shift, half_gap - shift):
        a, b = (e + th) / 2, (e - th) / 2
        above = (np.logaddexp(a, -a) - np.logaddexp(b, -b)) / np.sinh(th)
        under = 2 / np.sin(ph) * np.arctan(np.tan(ph / 2) * np.tanh(e / 2))
        total = total + np.where(A > 1, above, under)
    return total


def rate(psi, V):
    n, p = densities(psi, V)
    A = (cn * n + cp * p) / (2 * ni * c0)
    return Dit * phi_t * c0 * ni * np.expm1(V / phi_t) / 2 * energy_sum(A)


def peak_rate(V, temp=T):
    pt = sc.k * temp / q
    n_int = ni * (temp / T)**1.5 * np.exp(-gap / 2 * (1 / pt - 1 / phi_t))
    root = np.sqrt(np.expm1(V / pt))
    return c0 * Dit * pt * n_int * root * np.arccosh(np.exp(V / (2 * pt)))


# Test: surface potential against a finite-difference Poisson solution
def poisson_psi(VG, V, depth=3e-5, points=3001):
    pb, nb = body(V)
    h = depth / (points - 1)
    K = q / (eps_s * phi_t) * h * h
    ox = h * Cox / eps_s
    u = np.zeros(points)
    for _ in range(400):
        n, p = nb * np.exp(u), pb * np.exp(-u)
        s, ds = n - p + NA, n + p
        res = np.empty(points)
        res[1:-1] = u[:-2] - 2 * u[1:-1] + u[2:] - K * s[1:-1]
        res[0] = u[1] - u[0] + ox * ((VG - VFB) / phi_t - u[0]) - K * s[0] / 2
        res[-1] = u[-1]
        ab = np.ones((3, points))
        ab[1] = -2 - K * ds
        ab[1, 0] = -1 - ox - K * ds[0] / 2
        ab[1, -1] = 1
        ab[2, -2] = 0
        du = solve_banded((1, 1), ab, -res)
        u += np.clip(du, -1, 1)
        if np.max(abs(du)) < 1e-9:
            return u[0] * phi_t
    raise AssertionError("Poisson iteration did not converge")


fd_error = 0.0
for vg in (-1.3, -0.6, 0.2):
    fd_error = max(fd_error, abs(poisson_psi(vg, VF) - solve_psi(vg, VF)[0]))
assert fd_error < 2e-4  # second-order grid error, 0.1 nm spacing


# Test: energy sum against quadrature of the steady trap balance
def trap_balance(e, n, p):
    n1, p1 = ni * np.exp(e), ni * np.exp(-e)
    total = cn * (n + n1) + cp * (p + p1)
    filled = (cn * n + cp * p1) / total
    empty = (cn * n1 + cp * p) / total
    return cn * (n * empty - n1 * filled)


sum_error = 0.0
for psi, V in ((0.1, VF), (0.25, VF), (0.5, VF), (0.9, VR)):
    n, p = densities(psi, V)
    direct = sum(quad(trap_balance, a, b, args=(n, p), epsrel=1e-8,
                      limit=300)[0]
                 for a, b in ((-half_gap, 0), (0, half_gap)))
    direct *= Dit * phi_t
    sum_error = max(sum_error, abs(rate(psi, V)[0] / direct - 1))
assert sum_error < 1e-6

# Forward curve, and tests of peak position, height and symmetry
VG = np.linspace(-1.4, 0.2, 1601)
psi_curve = solve_psi(VG, VF)
U = rate(psi_curve, VF)
k = int(np.argmax(U))
pb, nb = body(VF)
psi_pk = phi_t / 2 * np.log(cp * pb / (cn * nb))
VG_pk = float(gate_voltage(psi_pk, VF))
U_pk = peak_rate(VF)
assert abs(VG[k] - VG_pk) < 1.01e-3  # one step of the gate grid
assert abs(U[k] / U_pk - 1) < 1e-3
VG_left = np.interp(U[k] / 2, U[:k + 1], VG[:k + 1])
VG_right = np.interp(U[k] / 2, U[k:][::-1], VG[k:][::-1])
psi_left, psi_right = solve_psi([VG_left, VG_right], VF)
assert abs((psi_left + psi_right) / 2 - psi_pk) < 2e-4

# Test: ideality factor of the peak from two scanned curves
dV = 0.005
tops = [np.max(rate(solve_psi(VG, V), V)) for V in (VF - dV, VF + dV)]
ideal_scan = 2 * dV / phi_t / np.log(tops[1] / tops[0])
ev = np.exp(VF / phi_t)
slope = ev / (2 * (ev - 1)) + np.sqrt(ev / (ev - 1)) / (
    2 * np.arccosh(np.sqrt(ev)))
assert abs(ideal_scan * slope - 1) < 3e-3
assert ideal_scan < 2

# Test: reverse-bias plateau
VG_rev = np.linspace(-1.4, 1.5, 2901)
psi_rev = solve_psi(VG_rev, VR)
U_rev = rate(psi_rev, VR)
plateau = -np.pi / 2 * c0 * Dit * phi_t * ni
assert abs(np.min(U_rev) / plateau - 1) < 1e-5
flat = VG_rev[U_rev < 0.9 * plateau]

# Sizes of neglected effects
F_pk = float(field(psi_pk, VF))
n_pk, p_pk = densities(psi_pk, VF)


def trap_shift(psi):
    """Gate shift by trap charge, traps neutral when filled to midgap."""
    n, p = densities(psi, VF)

    def occ(e):
        up, down = cn * ni * np.exp(e), cp * ni * np.exp(-e)
        return (cn * n + down) / (cn * n + cp * p + up + down)
    filled = quad(occ, -half_gap, half_gap, limit=300)[0] * phi_t
    return q * Dit * (filled - gap / 2) / Cox


def lateral_drop(psi):
    """Mid-channel electron quasi-Fermi drop in units of kT/q."""
    sheet = quad(lambda u: nb * np.expm1(u) * phi_t
                 / float(field(u * phi_t, VF)), 1e-5, psi / phi_t)[0]
    return rate(psi, VF)[0] * length**2 / (8 * 400 * phi_t * sheet)


tau, D_bulk = 1e-5, 20.0


def bulk_rate(u):
    n, p = densities(u * phi_t, VF)
    srh = (n * p - ni**2) / (tau * (n + p + 2 * ni))
    return srh * phi_t / float(field(u * phi_t, VF))


U_depl = quad(bulk_rate, 1, psi_pk / phi_t)[0]
U_diff = nb * np.sqrt(D_bulk / tau)
psi_mid = float(np.interp(flat.mean(), VG_rev, psi_rev))
U_gen = ni / (2 * tau) * np.sqrt(2 * eps_s * psi_mid / (q * NA))
W_junction = np.sqrt(2 * eps_s * (gap / 2 + phi_F - VF) / (q * NA))
F_SI = F_pk * 100
wkb = 4 * np.sqrt(2 * 0.25 * sc.m_e) * q**1.5 / (3 * sc.hbar * q * F_SI)
gamma = quad(lambda e: np.exp(e / phi_t - wkb * e**1.5) / phi_t, 0, psi_pk)[0]
zeros = -ai_zeros(400)[0]
quantum = classical = 0.0
for valleys, m_z, m_d in ((2, 0.916, 0.19), (4, 0.19, np.sqrt(0.19 * 0.916))):
    m = m_z * sc.m_e
    unit = ((sc.hbar * q * F_SI)**2 / (2 * m))**(1 / 3)
    kT = sc.k * T
    quantum += valleys * m_d * np.sum(np.exp(-zeros * unit / kT))
    classical += valleys * m_d * (np.sqrt(2 * np.pi * m * kT)
                                  / (2 * np.pi * sc.hbar) * kT / (q * F_SI))
ratio_q = quantum / classical
gate_drop = (eps_s * F_pk)**2 / (2 * q * eps_s * 1e20)
kappa = np.sqrt(2 * 0.42 * sc.m_e * 3.1 * q) / sc.hbar
leak = 1e20 * v_th / 4 * np.exp(-2 * kappa * t_ox / 100)
Nc = 2 * (2 * np.pi * 1.08 * sc.m_e * sc.k * T / sc.h**2)**1.5 / 1e6
n_end = densities(psi_curve[-1], VF)[0]
p_end = densities(psi_curve[0], VF)[1]

pA = q * width * length * 1e12
print(f"T {T:.0f} K, kT/q {phi_t*1e3:.3f} mV, gap {gap} eV, ni {ni:.0e} cm^-3")
print(f"NA {NA:.0e} cm^-3, oxide {t_ox*1e7:.0f} nm, Cox {Cox*1e6:.4f} uF/cm2")
print(f"L {length*1e4:.0f} um, W {width*1e4:.0f} um, Dit {Dit:.0e} /cm2/eV")
print(f"sigma_n {sig_n:.0e}, sigma_p {sig_p:.0e} cm2, v_th {v_th:.0e} cm/s")
print(f"cn {cn:.1e}, cp {cp:.1e}, c0 {c0:.1e} cm3/s")
print(f"phi_F {phi_F:.4f} V, VFB {VFB:.4f} V, forward bias {VF} V")
print(f"body with split levels: p_b {pb:.4e}, n_b {nb:.4e} cm^-3")
print("brackets of psi_s at VG = -0.6 V:")
for s in range(5):
    lo, hi, _ = bracket_psi(-0.6, VF, max_steps=s)
    print(f"  after {s} halvings: {lo[0]:.5f} to {hi[0]:.5f} V")
steps = bracket_psi(-0.6, VF)[2]
print(f"  halvings to 1e-10 V: {steps}, root {solve_psi(-0.6, VF)[0]:.5f} V")
print("VG (V), psi_s (V), n_s (cm^-3), p_s (cm^-3), current (pA):")
for vg in (-1.2, -0.9, -0.8, -0.7, -0.6, -0.5, -0.4, -0.2, 0.2):
    s = solve_psi(vg, VF)[0]
    n, p = densities(s, VF)
    print(f"  {vg:5.2f} {s:8.4f} {n:.3e} {p:.3e} {rate(s, VF)[0]*pA:.4e}")
print(f"peak: psi_s {psi_pk:.4f} V, VG {VG_pk:.4f} V, field {F_pk:.3e} V/cm")
print(f"peak: n_s {n_pk:.3e}, p_s {p_pk:.3e} cm^-3")
print(f"peak: rate {U_pk:.4e} /cm2/s, current {U_pk*pA:.4f} pA")
print(f"scanned peak: VG {VG[k]:.3f} V, current {U[k]*pA:.4f} pA")
print(f"half maximum: VG {VG_left:.4f} and {VG_right:.4f} V")
print(f"half maximum: psi_s {psi_left:.4f} and {psi_right:.4f} V")
print(f"ideality factor: scanned {ideal_scan:.4f}, formula {1/slope:.4f}")
print(f"psi_s at VG 0.2 V: split {psi_curve[-1]:.4f} V, "
      f"unsplit {solve_psi(0.2, 0.0)[0]:.4f} V")
print(f"reverse bias {VR} V: plateau {plateau*pA:.4e} pA")
print(f"  above 90% of plateau from VG {flat[0]:.3f} to {flat[-1]:.3f} V")
print(f"  upper bound on bulk generation / plateau {U_gen/abs(plateau):.3f}")
print(f"largest error: Poisson {fd_error*1e3:.4f} mV, sum {sum_error:.1e}")
print("neglected effects, forward bias:")
print("  trap-charge gate shift at left half, peak, right half (mV): "
      + ", ".join(f"{trap_shift(s)*1e3:.2f}"
                  for s in (psi_left, psi_pk, psi_right)))
print("  lateral drop at the same points (kT/q): "
      + ", ".join(f"{lateral_drop(s):.4f}"
                  for s in (psi_left, psi_pk, psi_right)))
print(f"  junction depletion, both ends / L: {2*W_junction/length:.3f}")
print(f"  bulk lifetime {tau*1e6:.0f} us: depletion / peak {U_depl/U_pk:.2e}, "
      f"diffusion / peak {U_diff/U_pk:.2e}")
print(f"  hole tunnelling to traps, WKB overestimate: Gamma {gamma:.3f}, "
      f"peak factor {np.sqrt(1+gamma):.3f}")
print(f"  confinement: electron sheet ratio {ratio_q:.3f}, "
      f"peak shift in psi_s {-phi_t/2*np.log(ratio_q)*1e3:.2f} mV")
print(f"  gate depletion {gate_drop*1e3:.3f} mV, leakage/peak {leak/U_pk:.1e}")
print(f"  sweep ends: p_s {p_end:.2e}, n_s {n_end:.2e}, Nc {Nc:.2e} cm^-3")
print(f"  10 K warmer: peak current times {peak_rate(VF, T+10)/U_pk:.3f}")
print("no test failed")
```

It prints:

```
T 300 K, kT/q 25.852 mV, gap 1.12 eV, ni 1e+10 cm^-3
NA 1e+17 cm^-3, oxide 5 nm, Cox 0.6906 uF/cm2
L 2 um, W 20 um, Dit 5e+10 /cm2/eV
sigma_n 4e-16, sigma_p 1e-16 cm2, v_th 1e+07 cm/s
cn 4.0e-09, cp 1.0e-09, c0 2.0e-09 cm3/s
phi_F 0.4167 V, VFB -0.9767 V, forward bias 0.3 V
body with split levels: p_b 1.0000e+17, n_b 1.0959e+08 cm^-3
brackets of psi_s at VG = -0.6 V:
  after 0 halvings: 0.00000 to 0.37669 V
  after 1 halvings: 0.18834 to 0.37669 V
  after 2 halvings: 0.18834 to 0.28251 V
  after 3 halvings: 0.23543 to 0.28251 V
  after 4 halvings: 0.23543 to 0.25897 V
  halvings to 1e-10 V: 32, root 0.25140 V
VG (V), psi_s (V), n_s (cm^-3), p_s (cm^-3), current (pA):
  -1.20  -0.0724 6.659e+06 1.646e+18 8.0254e-05
  -0.90   0.0398 5.116e+08 2.142e+16 4.7068e-03
  -0.80   0.1031 5.918e+09 1.852e+15 4.4851e-02
  -0.70   0.1748 9.485e+10 1.155e+14 5.4288e-01
  -0.60   0.2514 1.833e+12 5.980e+12 3.5470e+00
  -0.50   0.3310 3.978e+13 2.755e+11 4.0930e-01
  -0.40   0.4126 9.349e+14 1.172e+10 2.3575e-02
  -0.20   0.5666 3.615e+17 3.031e+07 9.0713e-05
   0.20   0.6582 1.250e+19 8.770e+05 3.0365e-06
peak: psi_s 0.2488 V, VG -0.6034 V, field 8.304e+04 V/cm
peak: n_s 1.655e+12, p_s 6.621e+12 cm^-3
peak: rate 5.5589e+13 /cm2/s, current 3.5625 pA
scanned peak: VG -0.603 V, current 3.5623 pA
half maximum: VG -0.6518 and -0.5558 V
half maximum: psi_s 0.2113 and 0.2863 V
ideality factor: scanned 1.7336, formula 1.7332
psi_s at VG 0.2 V: split 0.6582 V, unsplit 0.8945 V
reverse bias -1.0 V: plateau -2.6025e-03 pA
  above 90% of plateau from VG -0.384 to 0.701 V
  upper bound on bulk generation / plateau 0.132
largest error: Poisson 0.0413 mV, sum 5.0e-11
neglected effects, forward bias:
  trap-charge gate shift at left half, peak, right half (mV): -2.17, -0.21, 1.75
  lateral drop at the same points (kT/q): 0.0930, 0.0486, 0.0062
  junction depletion, both ends / L: 0.094
  bulk lifetime 10 us: depletion / peak 9.25e-04, diffusion / peak 2.79e-03
  hole tunnelling to traps, WKB overestimate: Gamma 1.095, peak factor 1.447
  confinement: electron sheet ratio 0.541, peak shift in psi_s 7.95 mV
  gate depletion 0.223 mV, leakage/peak 1.8e-13
  sweep ends: p_s 6.10e+18, n_s 1.25e+19, Nc 2.82e+19 cm^-3
  10 K warmer: peak current times 1.758
no test failed
```
